# Metal-Induced Density Without Coherent Transmission at a Gapped Semiconductor Contact: a program that tests the result

```python
# Result under test: a semi-infinite semiconductor lead has zero broadening at
# energies in its gap, so coherent metal-semiconductor transmission is zero there,
# while the metal still gives the interface atoms a finite local density of states.
# Model: one orbital per atom, one spin, hoppings -t. Energies in eV, lengths in nm.
#   metal: site energy 0, hopping t_metal;  interface hopping: t_contact
#   semiconductor: site energies +half_gap, -half_gap, ..., hopping t_semi,
#   cell length cell (two atoms). Gap: |E| < half_gap.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

half_gap, t_semi, cell = 0.56, 1.7, 0.27
t_metal, t_contact = 2.0, 1.5
temperature = 300.0
kT = const.k * temperature / const.e
hbar2_over_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2


def lead_green(E):
    """End-atom Green functions of the semiconductor: chain starting with + or - atom."""
    x, y = E - half_gap, E + half_gap
    c = x * y / t_semi**2 - 2
    s = np.sqrt(complex(c * c - 4))
    roots = [(c + s) / 2, (c - s) / 2]
    if abs(abs(roots[0]) - abs(roots[1])) > 1e-9:
        lam = min(roots, key=abs)
    else:
        lam = min(roots, key=lambda z: (z / x).imag)
    return (1 + lam) / x, (1 + lam) / y


def metal_sigma(E):
    return (E - 1j * np.sqrt(4 * t_metal**2 - E**2)) / 2


def negf(E, eps, hops, sigma_right):
    """Transmission and local density (1/eV) from Green functions."""
    h = np.diag(np.array(eps, dtype=complex))
    for i, hop in enumerate(hops):
        h[i, i + 1] = h[i + 1, i] = -hop
    sigma_left = metal_sigma(E)
    h[0, 0] += sigma_left
    h[-1, -1] += sigma_right
    G = np.linalg.inv(E * np.eye(len(eps)) - h)
    T = 4 * sigma_left.imag * sigma_right.imag * abs(G[0, -1])**2
    return T, -np.diag(G).imag / np.pi


def outgoing_ratio(E, cell_energies, hop):
    """Next/last amplitude of the outgoing or decaying wave, from a transfer matrix."""
    M = np.eye(2)
    for e in cell_energies:
        M = np.array([[(e - E) / hop, -1.0], [1.0, 0.0]]) @ M
    lam, vec = np.linalg.eig(M)
    if abs(abs(lam[0]) - abs(lam[1])) > 1e-9:
        j = int(np.argmin(abs(lam)))
    else:
        j = int(np.argmax([(np.conj(vec[1, i]) * vec[0, i]).imag for i in (0, 1)]))
    return vec[0, j] / vec[1, j]


def waves(E, eps, hops, ratio, hop_right):
    """Transmission, reflection, local density by wave matching, without self-energies."""
    n = len(eps)
    all_hops = [t_metal] + list(hops) + [hop_right]
    psi = np.zeros(n + 2, dtype=complex)      # psi[i+1] belongs to device atom i
    psi[n + 1], psi[n] = ratio, 1.0
    for i in range(n - 1, -1, -1):
        psi[i] = ((eps[i] - E) * psi[i + 1] - all_hops[i + 1] * psi[i + 2]) / all_hops[i]
    k = np.arccos(-E / (2 * t_metal))
    incoming = (psi[0] - psi[1] * np.exp(1j * k)) / (-2j * np.sin(k))
    reflected = psi[1] - incoming
    flux_in = t_metal * np.sin(k) * abs(incoming)**2
    T = hop_right * (np.conj(psi[n]) * psi[n + 1]).imag / flux_in
    density = abs(psi[1:n + 1] / incoming)**2 / (2 * np.pi * 2 * t_metal * np.sin(k))
    return T, abs(reflected / incoming)**2, density


def contact(E, n_cells, potential=lambda x: 0.0, far=0.0, first=half_gap):
    """Metal atom + n_cells of semiconductor + semiconductor lead shifted by far."""
    eps = [0.0]
    for j in range(1, 2 * n_cells + 1):
        base = half_gap if j % 2 else -half_gap
        eps.append((first if j == 1 else base) + potential(j * cell / 2))
    hops = [t_contact] + [t_semi] * (2 * n_cells - 1)
    green = negf(E, eps, hops, t_semi**2 * lead_green(E - far)[0])
    ratio = outgoing_ratio(E - far, [half_gap, -half_gap], t_semi)
    return green, waves(E, eps, hops, ratio, t_semi)


def kappa(E, hop=t_semi):
    return 2 / cell * np.arcsinh(np.sqrt(half_gap**2 - E**2) / (2 * hop))


# Lead Green function against diagonalization of a finite chain
n_sites = 1200
chain = np.where(np.arange(n_sites) % 2 == 0, half_gap, -half_gap)
levels, states = eigh_tridiagonal(chain, -t_semi * np.ones(n_sites - 1))
for z in (0.0, 0.3, -0.45, 1.0 + 0.03j, -2.0 + 0.03j):
    direct = np.sum(states[0]**2 / (z - levels))
    assert abs(direct - lead_green(z)[0]) < 1e-5

# Spectral integral: the real shift in the gap comes from the band states alone
nodes, weights = np.polynomial.legendre.leggauss(80)
theta, w_theta = (nodes + 1) * np.pi / 4, weights * np.pi / 4
norm = shift_integral = 0.0
for th, w in zip(theta, w_theta):
    for sign in (1, -1):
        e = sign * np.sqrt(half_gap**2 + 4 * t_semi**2 * np.sin(th)**2)
        jac = 4 * t_semi**2 * np.sin(th) * np.cos(th) / abs(e)
        rho = -lead_green(e)[0].imag / np.pi
        norm += w * jac * rho
        shift_integral += w * jac * rho * t_contact**2 / (0.0 - e)
sigma_mid = t_contact**2 * lead_green(0.0)[0]
assert abs(norm - 1) < 1e-5 and abs(shift_integral - sigma_mid.real) < 1e-5

# Green functions against wave matching, inside and outside the gap
for E in np.linspace(-1.5, 1.5, 38):
    (Tg, dg), (Tw, R, dw) = contact(E, 4)
    assert abs(Tg - (1 - R)) < 1e-9 and abs(Tg - Tw) < 1e-9
    if abs(E) < half_gap:
        assert abs(1 - R) < 1e-10 and dw[1] > 1e-3
        assert np.allclose(dg, dw, rtol=1e-7, atol=1e-12)
    else:
        assert Tg > 0.01 and dg[1] > dw[1]   # the semiconductor now adds states

# Gap density at the interface against eigenstates of a large closed chain
n_metal, n_semi = 1500, 80
diag = np.concatenate([np.zeros(n_metal), chain[:n_semi]])
off = -np.concatenate([t_metal * np.ones(n_metal - 1), [t_contact],
                       t_semi * np.ones(n_semi - 1)])
lev, vec = eigh_tridiagonal(diag, off, select='v', select_range=(-0.5, 0.5))
window = np.cos(np.pi * lev)**4
closed = [np.sum(window * vec[i]**2) for i in (n_metal - 1, n_metal)]
open_sum = np.zeros(2)
for u, w in zip(nodes / 2, weights / 2):
    open_sum += w * np.cos(np.pi * u)**4 * contact(u, 2)[1][2][:2]
assert np.allclose(closed, open_sum, rtol=1e-3)

# Decay law of the gap density
for E in (0.0, 0.3, -0.5):
    d = contact(E, 8)[1][2]
    assert abs(np.log(d[3] / d[5]) / cell - 2 * kappa(E)) < 1e-7

# Edge mass from the numerical Bloch bands
def upper_band(q):
    f = -t_semi * (1 + np.exp(1j * (np.pi + q * cell)))
    return np.linalg.eigvalsh(np.array([[half_gap, f], [np.conj(f), -half_gap]]))[1]
dq = 0.01
curvature = (upper_band(dq) - 2 * upper_band(0) + upper_band(-dq)) / dq**2
mass = hbar2_over_m0 * half_gap / (t_semi * cell)**2
assert abs(hbar2_over_m0 / curvature / mass - 1) < 1e-3

# False transmission caused by a numerical i*eta in the lead
def eta_transmission(E, eta):
    return negf(E, [0.0], [], t_contact**2 * lead_green(E + 1j * eta)[0])[0]
tail = np.sum(contact(0.0, 80)[1][2][1:])
assert abs(eta_transmission(0.0, 1e-5) / (4 * np.pi * 1e-5 * tail) - 1) < 1e-3

# Lead with a bound surface state in the gap (first atom shifted)
E_bound = 0.1
eps_surface = E_bound - t_semi**2 * lead_green(E_bound)[1].real
(_, _), (_, R_bound, d_bound) = contact(E_bound, 4, first=eps_surface)
assert abs(1 - R_bound) < 1e-10 and d_bound[1] > 0.01
bound = []
for eta in (1e-4, 1e-6):
    z = E_bound + 1j * eta
    sig = t_contact**2 / (z - eps_surface - t_semi**2 * lead_green(z)[1])
    bound.append((eta, -2 * sig.imag, negf(E_bound, [0.0], [], sig)[0]))
assert abs(bound[0][2] / bound[1][2] / 100 - 1) < 0.01
assert bound[1][1] > 50 * bound[0][1]

# Film with a second metal behind it
def film(n_cells, E=0.0):
    eps = [0.0] + [half_gap, -half_gap] * n_cells + [0.0]
    hops = [t_contact] + [t_semi] * (2 * n_cells - 1) + [t_contact]
    Tg = negf(E, eps, hops, metal_sigma(E))[0]
    Tw = waves(E, eps, hops, outgoing_ratio(E, [0.0], t_metal), t_metal)[0]
    assert abs(Tg / Tw - 1) < 1e-6
    return Tg
assert abs(np.log(film(20) / film(30)) / (10 * cell) / (2 * kappa(0.0)) - 1) < 1e-3

# Neglected effect: thermal carriers outside the gap
def thermal_part(sign):
    def integrand(u):
        E = sign * (half_gap + u * u)
        T = negf(E, [0.0], [], t_contact**2 * lead_green(E)[0])[0]
        return 2 * u * T / (4 * kT * np.cosh(E / (2 * kT))**2)
    return quad(integrand, 1e-7, 1.0, epsabs=0, epsrel=1e-7, limit=200)[0]
thermal = thermal_part(1) + thermal_part(-1)
assert 0 < thermal < 2 * np.exp(-half_gap / kT)

# Neglected effect: depletion layer of phosphorus-doped silicon (rough inputs;
# Fermi energy and transmission for zero temperature and the light mass only)
permittivity, dos_mass = 11.7, 1.1
def doped(density_cm3):
    n = density_cm3 * 1e-21                                     # per nm^3
    fermi = hbar2_over_m0 / (2 * dos_mass) * (3 * np.pi**2 * n)**(2 / 3)
    bend = half_gap + fermi
    width = 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * bend
                          / (const.e * density_cm3 * 1e6))
    def U(x):
        return -bend * (1 - max(0.0, 1 - x / width)**2)
    (Tg, _), (Tw, R, _) = contact(0.0, int(width / cell) + 2, U, -bend)
    assert abs(Tg / Tw - 1) < 1e-6
    return fermi, width, Tg
doping = [(n, *doped(n)) for n in (1e19, 1e20)]
assert doping[1][3] > doping[0][3] > 0

# Neglected effect: uniform field that lowers the far bands by 1.5 eV (light mass
# only; both fields exceed the breakdown field of lightly doped silicon)
def field_transmission(MV_per_cm):
    F, drop = 0.1 * MV_per_cm, 1.5                              # F in eV/nm
    def U(x):
        return -min(F * x, drop)
    (Tg, _), (Tw, R, _) = contact(0.0, int(drop / F / cell) + 2, U, -drop)
    assert abs(Tg / Tw - 1) < 1e-5
    return Tg
T_half, T_one = field_transmission(0.5), field_transmission(1.0)
expected = np.pi * half_gap**2 / (2 * t_semi * cell) * (1 / 0.05 - 1 / 0.1)
assert abs(np.log(T_one / T_half) / expected - 1) < 0.06   # semiclassical exponent

# Neglected effect: heavier mass direction
heavy_mass = 0.9
t_heavy = np.sqrt(hbar2_over_m0 * half_gap / heavy_mass) / cell

density_mid = contact(0.0, 8)[1][2]
print(f"gap = {2*half_gap:.2f} eV, half gap = {half_gap:.2f} eV, cell = {cell:.2f} nm")
print(f"hoppings: semiconductor {t_semi:.1f}, metal {t_metal:.1f}, contact {t_contact:.1f} eV")
print(f"band-edge mass = {mass:.3f} m0")
print(f"upper edge of conduction band = {np.sqrt(half_gap**2+4*t_semi**2):.3f} eV")
print(f"midgap lead Green function g = {lead_green(0.0)[0].real:.4f} 1/eV")
print(f"midgap cell factor lambda = {-np.exp(-kappa(0.0)*cell):.4f}")
print(f"midgap Sigma_R on metal atom = {sigma_mid.real:.4f} eV")
print(f"same shift from spectral integral = {shift_integral:.4f} eV")
print(f"midgap Gamma_R = {abs(2*sigma_mid.imag):.1e} eV")
print(f"midgap Gamma_L = {-2*metal_sigma(0.0).imag:.4f} eV")
print(f"midgap density, last metal atom = {density_mid[0]:.4f} 1/eV per spin")
for j in (1, 2, 3, 5, 7):
    print(f"midgap density, semiconductor atom {j} = {density_mid[j]:.4f} 1/eV per spin")
print(f"midgap density summed over semiconductor = {tail:.4f} 1/eV per spin")
print(f"midgap kappa = {kappa(0.0):.4f} 1/nm")
print(f"midgap density decay length 1/(2 kappa) = {1/(2*kappa(0.0)):.3f} nm")
for E in (0.0, 0.5, 0.6, 0.8):
    (Tg, dg), (Tw, R, dw) = contact(E, 4)
    gam = abs(2 * t_contact**2 * lead_green(E)[0].imag)
    print(f"E = {E:.1f} eV: Gamma_R = {gam:.4f} eV, T = {abs(Tg):.4f}, R = {R:.4f}")
for eta in (1e-3, 1e-6):
    print(f"false midgap T from eta = {eta:.0e} eV: {eta_transmission(0.0, eta):.3e}")
print(f"surface atom energy for bound state at {E_bound:.1f} eV = {eps_surface:.3f} eV")
print(f"bound-state case: R = {R_bound:.6f}, surface density = {d_bound[1]:.4f} 1/eV")
for eta, gam, T in bound:
    print(f"bound state in lead, eta = {eta:.0e} eV: Gamma_R = {gam:.2e} eV, T = {T:.2e}")
for n in (5, 10, 20):
    print(f"film {n*cell:.2f} nm with metal behind: midgap T = {film(n):.3e}")
print(f"kT at {temperature:.0f} K = {kT:.5f} eV")
print(f"thermally averaged T at {temperature:.0f} K = {thermal:.2e}")
print(f"doping inputs: relative permittivity {permittivity}, density mass {dos_mass} m0")
for n, fermi, width, T in doping:
    print(f"P doping {n:.0e} cm^-3: zero-temperature Fermi energy above band edge = {fermi:.3f} eV")
    print(f"  depletion width = {width:.2f} nm, T at metal Fermi level = {T:.2e}")
print(f"field 0.5 MV/cm: T = {T_half:.2e}; field 1 MV/cm: T = {T_one:.2e}")
print(f"decay length for mass {heavy_mass} m0 = {1/(2*kappa(0.0, t_heavy)):.3f} nm")
print("tests ok")
```

Output:

```
gap = 1.12 eV, half gap = 0.56 eV, cell = 0.27 nm
hoppings: semiconductor 1.7, metal 2.0, contact 1.5 eV
band-edge mass = 0.203 m0
upper edge of conduction band = 3.446 eV
midgap lead Green function g = -0.4993 1/eV
midgap cell factor lambda = -0.7204
midgap Sigma_R on metal atom = -1.1234 eV
same shift from spectral integral = -1.1234 eV
midgap Gamma_R = 0.0e+00 eV
midgap Gamma_L = 4.0000 eV
midgap density, last metal atom = 0.1210 1/eV per spin
midgap density, semiconductor atom 1 = 0.0679 1/eV per spin
midgap density, semiconductor atom 2 = 0.0489 1/eV per spin
midgap density, semiconductor atom 3 = 0.0352 1/eV per spin
midgap density, semiconductor atom 5 = 0.0183 1/eV per spin
midgap density, semiconductor atom 7 = 0.0095 1/eV per spin
midgap density summed over semiconductor = 0.2427 1/eV per spin
midgap kappa = 1.2146 1/nm
midgap density decay length 1/(2 kappa) = 0.412 nm
E = 0.0 eV: Gamma_R = 0.0000 eV, T = 0.0000, R = 1.0000
E = 0.5 eV: Gamma_R = 0.0000 eV, T = 0.0000, R = 1.0000
E = 0.6 eV: Gamma_R = 14.2262 eV, T = 0.6806, R = 0.3194
E = 0.8 eV: Gamma_R = 6.2117 eV, T = 0.9482, R = 0.0518
false midgap T from eta = 1e-03 eV: 3.045e-03
false midgap T from eta = 1e-06 eV: 3.050e-06
surface atom energy for bound state at 0.1 eV = -1.108 eV
bound-state case: R = 1.000000, surface density = 0.2829 1/eV
bound state in lead, eta = 1e-04 eV: Gamma_R = 1.42e+04 eV, T = 1.12e-03
bound state in lead, eta = 1e-06 eV: Gamma_R = 1.42e+06 eV, T = 1.12e-05
film 1.35 nm with metal behind: midgap T = 1.057e-01
film 2.70 nm with metal behind: midgap T = 4.237e-03
film 5.40 nm with metal behind: midgap T = 6.021e-06
kT at 300 K = 0.02585 eV
thermally averaged T at 300 K = 3.13e-10
doping inputs: relative permittivity 11.7, density mass 1.1 m0
P doping 1e+19 cm^-3: zero-temperature Fermi energy above band edge = 0.015 eV
  depletion width = 8.63 nm, T at metal Fermi level = 1.91e-05
P doping 1e+20 cm^-3: zero-temperature Fermi energy above band edge = 0.071 eV
  depletion width = 2.86 nm, T at metal Fermi level = 9.85e-02
field 0.5 MV/cm: T = 1.06e-09; field 1 MV/cm: T = 4.74e-05
decay length for mass 0.9 m0 = 0.198 nm
tests ok
```
